**Miniband confinement and c-axis impact ionization**

The program studies a superlattice model in which narrow minibands suppress electron ionization along c when the minigaps also block Zener transfer. Here `d` is the repeat length, `t` the hopping, `gap` the minigap, `tau` the mean free time with both minibands open, and `lambda` the exponent of the hot-electron tail. It asserts that bands stick at the zone face for a random Hamiltonian with the screw and time-reversal symmetry, that the highest mean energy of a real-space wave packet matches the miniband width to within 0.03 eV, and that the transfer through the minigap follows the Zener formula for three minigaps. Direct quadrature is compared with the Fourier formulas for the energy gain, and a Monte Carlo tail with the predicted exponent. Further assertions require ionization to fall as the minigap widens and to recover when transfer through it is forced. At 3 MV/cm the output gives about 1.7×10³ per cm along c and 4.3×10⁵ per cm in the plane. The parameters are round model values, so these numbers show a mechanism and do not predict the breakdown of a real device.

## Check in Python

```python
# Result under test: a superlattice along c suppresses impact ionization when
# its minibands are narrow AND its minigaps block Zener transfer. Hot electrons
# then only diffuse in energy, with a tail exp(-lambda*E), where
#   M(lambda)*exp(-lambda*phonon) = 1,
# and M is the mean of exp(lambda*gain) over one free flight.
# Chain: site spacing d/2, hopping t, site energies +-gap/2; energies in eV.
# tau: mean free time with both minibands open; x = e*F*d*tau/hbar.
# Zener probability per crossing: exp(-pi*gap^2/(4*t*e*F*d)).
# Monte Carlo: one-phonon emission, constant matrix element, parabolic
# transverse motion; inaccessible final states are null collisions.
import numpy as np
from scipy import constants as const
from scipy.integrate import simpson
from scipy.optimize import brentq

d = 0.5e-9
t = 0.5
gap_main = 1.0
phonon_main = 0.1
tau = 5e-15
threshold = 3.5
mass_t = 0.4 * const.m_e
field_main = 3e8                       # V/m
hbar_ev = const.hbar / const.e


def band_energy(sign, theta, gap):
    root = np.sqrt(gap**2 / 4 + 4 * t**2 * np.cos(theta / 2)**2)
    return sign * root + np.sqrt(gap**2 / 4 + 4 * t**2)


def zener(gap, field):
    return np.exp(-np.pi * gap**2 / (4 * t * field * d))


def phase_rate(field):
    return field * d * tau / hbar_ev


width = np.sqrt(gap_main**2 / 4 + 4 * t**2) - gap_main / 2
x_main = phase_rate(field_main)

# --- Screw axis times time reversal: pairs of bands stick at k = pi/c ---
rng = np.random.default_rng(4)
parity = np.diag([1.0, -1.0, 1.0])
raw = rng.normal(size=(3, 3)) + 1j * rng.normal(size=(3, 3))
h_first = raw + raw.conj().T
hop_first = rng.normal(size=(3, 3)) + 1j * rng.normal(size=(3, 3))
h_second = parity @ h_first.conj() @ parity
hop_second = parity @ hop_first.conj() @ parity


def layer_bands(phase):
    upper = hop_first.conj().T + hop_second * np.exp(-1j * phase)
    return np.linalg.eigvalsh(np.block([[h_first, upper],
                                        [upper.conj().T, h_second]]))


face = layer_bands(np.pi)
center = layer_bands(0.0)
face_split = np.max(face[1::2] - face[::2])
center_split = np.min(center[1::2] - center[::2])
assert face_split < 1e-10
assert center_split > 1e-3


# --- Quantum packet in a real-space chain under the field ---
def packet(gap, field, samples=41):
    sites = 400
    index = np.arange(sites)
    free = np.diag(gap / 2 * (-1.0)**index)
    free -= t * (np.eye(sites, k=1) + np.eye(sites, k=-1))
    values, vectors = np.linalg.eigh(free)
    lower = vectors[:, :sites // 2]
    bloch = np.linalg.eigh(np.array([[gap / 2, -2 * t],
                                     [-2 * t, -gap / 2]]))[1][:, 0]
    psi = np.exp(-(index - sites / 2)**2 / (4 * 20.0**2)) * bloch[index % 2]
    psi = lower @ (lower.T @ psi)
    psi /= np.linalg.norm(psi)
    tilt = np.diag(-field * d / 2 * (index - sites / 2))
    levels, states = np.linalg.eigh(free + tilt)
    amplitudes = states.T @ psi
    bottom = -np.sqrt(gap**2 / 4 + 4 * t**2)
    energies = []
    for time in np.linspace(0, 2 * np.pi / (field * d), samples):
        current = states @ (np.exp(-1j * levels * time) * amplitudes)
        energies.append(np.sum(values * abs(vectors.T @ current)**2) - bottom)
    transferred = 1 - np.sum(abs(lower.T @ current)**2)
    return np.array(energies), transferred


energy_gap, transfer_gap = packet(gap_main, field_main)
energy_open, transfer_open = packet(0.0, field_main)
assert abs(energy_gap.max() - width) < 0.03
assert abs(energy_open.max() - 4 * t) < 0.03
assert transfer_gap < 1e-4
zener_rows = []
for gap in (0.2, 0.4, 0.6):
    probability = packet(gap, field_main, 2)[1]
    formula = zener(gap, field_main)
    # The formula linearizes the crossing; band curvature is a small correction.
    assert abs(np.log(probability / formula)) < 0.15
    zener_rows.append((gap, probability, formula))

# --- Moment of the energy gain and exponent of the hot tail ---
grid = np.linspace(0, 2 * np.pi, 256, endpoint=False)
harmonics = np.fft.fftfreq(256) * 256
mini = band_energy(-1, grid, gap_main)
unfolded = 2 * t * (1 - np.cos(grid))


def moment(lam, energies, x):
    plus = np.fft.fft(np.exp(lam * energies)) / 256
    minus = np.fft.fft(np.exp(-lam * energies)) / 256
    return np.sum(plus * minus.conj() / (1 - 1j * harmonics * x)).real


def variance(energies, x):
    weights = abs(np.fft.fft(energies) / 256)**2
    nx2 = (harmonics * x)**2
    return 2 * np.sum(weights * nx2 / (1 + nx2))


def tail_exponent(energies, x, phonon):
    return brentq(lambda lam: np.log(moment(lam, energies, x))
                  - lam * phonon, 1e-3, 60)


flight = np.linspace(0, 40, 4001)
gain = (band_energy(-1, grid[::4, None] + x_main * flight, gap_main)
        - band_energy(-1, grid[::4, None], gap_main))
weight = np.exp(-flight)
gain_mean = simpson(weight * gain.mean(axis=0), x=flight)
gain_var = simpson(weight * (gain**2).mean(axis=0), x=flight)
assert abs(gain_mean) < 1e-6
assert abs(gain_var / variance(mini, x_main) - 1) < 1e-4
for sign in (-1, 1):                   # both minibands share one moment
    change = (band_energy(sign, grid[::4, None] + x_main * flight, gap_main)
              - band_energy(sign, grid[::4, None], gap_main))
    direct = simpson(weight * np.exp(3 * change).mean(axis=0), x=flight)
    assert abs(direct / moment(3.0, mini, x_main) - 1) < 1e-4


# --- Monte Carlo transport ---
def simulate(field, gap, transfer, electrons, steps, burn, seed,
             phonon=phonon_main, limit=threshold, in_plane=False, cuts=None):
    rng = np.random.default_rng(seed)
    x = phase_rate(field)
    kick = const.e * field * tau / np.sqrt(2 * mass_t * const.e)
    theta = np.zeros(electrons)
    sign = -np.ones(electrons)
    axial = np.zeros(electrons)
    transverse = np.zeros(electrons)
    p_field = np.zeros(electrons)      # momentum in units of sqrt(energy)
    events, supplied = 0, 0.0
    tail = np.zeros(2)
    for step in range(steps):
        duration = rng.exponential(size=electrons)
        if in_plane:
            push = kick * duration
            gained = 2 * p_field * push + push**2
            p_field = p_field + push
            transverse = transverse + gained
        else:
            moved = theta + x * duration
            crossings = np.floor((moved + np.pi) / (2 * np.pi))
            theta = moved - 2 * np.pi * crossings
            if transfer > 0:
                odd = (1 - (1 - 2 * transfer)**crossings) / 2
                sign = np.where(rng.random(electrons) < odd, -sign, sign)
            new_axial = band_energy(sign, theta, gap)
            gained = new_axial - axial
            axial = new_axial
        total = axial + transverse
        ionized = total >= limit
        if step >= burn:
            events += np.count_nonzero(ionized)
            supplied += gained.sum()
        draw = rng.random(electrons)
        new_sign = np.where(draw < 0.5, -1.0, 1.0)
        new_theta = 4 * np.pi * (draw % 0.5) - np.pi
        final_axial = band_energy(new_sign, new_theta, gap)
        final_transverse = total - phonon - final_axial
        accept = (final_transverse >= 0) & ~ionized
        theta = np.where(accept, new_theta, theta)
        sign = np.where(accept, new_sign, sign)
        axial = np.where(accept, final_axial, axial)
        transverse = np.where(accept, final_transverse, transverse)
        if in_plane:
            angle = 2 * np.pi * rng.random(electrons)
            turned = np.sqrt(np.maximum(transverse, 0)) * np.cos(angle)
            p_field = np.where(accept, turned, p_field)
        if ionized.any():
            theta[ionized] = 0
            sign[ionized] = -1
            axial[ionized] = 0
            transverse[ionized] = 0
            p_field[ionized] = 0
        if cuts is not None and step >= burn:
            after = axial + transverse
            tail += [np.count_nonzero(after > cut) for cut in cuts]
    if cuts is not None:
        return np.log(tail[0] / tail[1]) / (cuts[1] - cuts[0])
    assert events > 50
    alpha = events * field / 100 / supplied
    return alpha, supplied / events, events


# A smaller phonon energy populates the tail enough for a sharp test.
tail_mc = simulate(field_main, gap_main, 0.0, 10000, 1400, 400, 11,
                   phonon=0.05, limit=np.inf, cuts=(3.2, 4.4))
tail_formula = tail_exponent(mini, x_main, 0.05)
assert abs(tail_mc / tail_formula - 1) < 0.10   # sampling noise

p_main = zener(gap_main, field_main)
blocked = simulate(field_main, gap_main, p_main, 12000, 1100, 200, 1)
no_tunnel = simulate(field_main, gap_main, 0.0, 12000, 1100, 200, 2)
forced = simulate(field_main, gap_main, 1.0, 4000, 700, 200, 3)
plane = simulate(field_main, gap_main, 0.0, 4000, 700, 200, 4, in_plane=True)
scan = [(gap, simulate(field_main, gap, zener(gap, field_main),
                       4000, 700, 200, 5)) for gap in (0.0, 0.2, 0.5)]
high = 5e8
high_c = simulate(high, gap_main, zener(gap_main, high), 6000, 700, 200, 6)
high_plane = simulate(high, gap_main, 0.0, 4000, 700, 200, 7, in_plane=True)
assert scan[0][1][0] > scan[1][1][0] > scan[2][1][0] > blocked[0]
assert forced[0] > 5 * blocked[0]
assert plane[0] > 10 * blocked[0]

lam_main = tail_exponent(mini, x_main, phonon_main)
lam_open = tail_exponent(unfolded, x_main / 2, phonon_main)
lam_double = tail_exponent(mini, 2 * x_main, phonon_main)
lam_floor = tail_exponent(mini, 1e9, phonon_main)
assert lam_main > lam_double > lam_floor > 0
assert lam_main > lam_open

print(f"repeat length d = {d*1e9:.2f} nm; hopping t = {t:.2f} eV")
print(f"minigap = {gap_main:.2f} eV; phonon = {phonon_main:.2f} eV")
print(f"free time tau = {tau*1e15:.1f} fs; threshold = {threshold:.2f} eV")
print(f"transverse mass = {mass_t/const.m_e:.2f} electron masses")
print(f"main field = {field_main/1e8:.1f} MV/cm")
print(f"e*F*d = {field_main*d:.3f} eV; x = {x_main:.3f}")
print(f"miniband width W = {width:.4f} eV; unfolded width = {4*t:.3f} eV")
print(f"screw test: largest pair splitting at face = {face_split:.1e} (model)")
print(f"screw test: smallest splitting at center = {center_split:.3f} (model)")
print(f"packet: maximum band energy, minigap = {energy_gap.max():.4f} eV")
print(f"packet: maximum band energy, no minigap = {energy_open.max():.4f} eV")
for gap, probability, formula in zener_rows:
    print(f"minigap {gap:.1f} eV: Zener packet {probability:.4f}, "
          f"formula {formula:.4f}")
print(f"main minigap: Zener packet {transfer_gap:.2e}, formula {p_main:.2e}")
print(f"variance of gain per flight = {variance(mini, x_main):.5f} eV^2")
print(f"weak-exponent estimate = "
      f"{2*phonon_main/variance(mini, x_main):.3f} 1/eV")
print(f"tail exponent, minigap = {lam_main:.3f} 1/eV")
print(f"tail exponent, no minigap = {lam_open:.3f} 1/eV")
print(f"tail exponent, doubled field, no tunnelling = {lam_double:.3f} 1/eV")
print(f"tail exponent, infinite-field floor = {lam_floor:.3f} 1/eV")
print(f"tail test (phonon 0.05 eV): Monte Carlo {tail_mc:.3f}, "
      f"formula {tail_formula:.3f} 1/eV")
print("ionization: alpha, field energy per event, number of events")
rows = [("c axis, main minigap", blocked),
        ("c axis, tunnelling off", no_tunnel),
        ("c axis, transfer forced", forced),
        ("in-plane field", plane)]
rows += [(f"c axis, minigap {gap:.1f} eV", result) for gap, result in scan]
rows += [("c axis, 5 MV/cm", high_c), ("in-plane, 5 MV/cm", high_plane)]
for label, (alpha, energy, events) in rows:
    print(f"{label}: {alpha:.3e} 1/cm, {energy:.1f} eV, {events}")
print(f"in-plane/c-axis ratio at 3 MV/cm = {plane[0]/blocked[0]:.1f}")
print(f"in-plane/c-axis ratio at 5 MV/cm = {high_plane[0]/high_c[0]:.1f}")
print(f"no-minigap/minigap ratio at 3 MV/cm = {scan[0][1][0]/blocked[0]:.1f}")
print(f"forced-transfer/minigap ratio = {forced[0]/blocked[0]:.1f}")
print("success")
```

Running it gives:

```
repeat length d = 0.50 nm; hopping t = 0.50 eV
minigap = 1.00 eV; phonon = 0.10 eV
free time tau = 5.0 fs; threshold = 3.50 eV
transverse mass = 0.40 electron masses
main field = 3.0 MV/cm
e*F*d = 0.150 eV; x = 1.139
miniband width W = 0.6180 eV; unfolded width = 2.000 eV
screw test: largest pair splitting at face = 2.2e-15 (model)
screw test: smallest splitting at center = 0.893 (model)
packet: maximum band energy, minigap = 0.6240 eV
packet: maximum band energy, no minigap = 1.9997 eV
minigap 0.2 eV: Zener packet 0.6583, formula 0.6578
minigap 0.4 eV: Zener packet 0.1890, formula 0.1872
minigap 0.6 eV: Zener packet 0.0240, formula 0.0231
main minigap: Zener packet 4.38e-05, formula 2.83e-05
variance of gain per flight = 0.05266 eV^2
weak-exponent estimate = 3.798 1/eV
tail exponent, minigap = 3.739 1/eV
tail exponent, no minigap = 0.794 1/eV
tail exponent, doubled field, no tunnelling = 2.614 1/eV
tail exponent, infinite-field floor = 2.212 1/eV
tail test (phonon 0.05 eV): Monte Carlo 1.849, formula 1.889 1/eV
ionization: alpha, field energy per event, number of events
c axis, main minigap: 1.682e+03 1/cm, 1783.8 eV, 223
c axis, tunnelling off: 1.463e+03 1/cm, 2050.0 eV, 194
c axis, transfer forced: 5.175e+05 1/cm, 5.8 eV, 63640
in-plane field: 4.318e+05 1/cm, 6.9 eV, 349763
c axis, minigap 0.0 eV: 3.618e+05 1/cm, 8.3 eV, 28945
c axis, minigap 0.2 eV: 2.971e+05 1/cm, 10.1 eV, 19820
c axis, minigap 0.5 eV: 6.860e+04 1/cm, 43.7 eV, 2458
c axis, 5 MV/cm: 2.070e+04 1/cm, 241.6 eV, 487
in-plane, 5 MV/cm: 4.885e+05 1/cm, 10.2 eV, 612919
in-plane/c-axis ratio at 3 MV/cm = 256.7
in-plane/c-axis ratio at 5 MV/cm = 23.6
no-minigap/minigap ratio at 3 MV/cm = 215.1
forced-transfer/minigap ratio = 307.7
success
```
